# Which coherently prepared three-level atoms show quantum beats?

## Question

I prepare a three-level atom in a coherent superposition of all its levels and record its spontaneous emission with a fast detector. In a V atom, two upper levels decay to one lower level. In a Λ atom, one upper level decays to two lower levels. In both cases the oscillating dipole contains two optical frequencies, and the square of a two-frequency field oscillates at the difference frequency. So I expect quantum beats from any coherently prepared three-level atom.

I have been told that the Λ atom does not beat because its final states are orthogonal. But its light does contain two frequencies. Why should the detector care about what is left behind in the atom? And is the radiating-dipole argument wrong altogether, or does it apply somewhere?

## Answer

For a single atom whose final state is not examined, the V atom can beat and the Λ atom does not. Your argument calculates the square of the mean field, whereas a photodetector measures the mean of the squared field. These quantities differ for one spontaneously emitting atom, and the state left in the atom is part of the difference.

### Model and conventions

Call the levels $a,b,c$, with energies $\hbar\omega_a,\hbar\omega_b,\hbar\omega_c$.

- V atom: $a\to c$ and $b\to c$, each at rate $\Gamma$. The splitting is $\Delta=\omega_a-\omega_b$.
- Λ atom: $a\to b$ and $a\to c$, at rates $\gamma_b=\beta_b\Gamma$ and $\gamma_c=\beta_c\Gamma$, with $\beta_b+\beta_c=1$. The splitting is $\Delta=\omega_b-\omega_c$.

The field starts in vacuum and the atom in $\sum_s\sqrt{p_s}\,|s\rangle$, with positive amplitudes unless I say otherwise. The two transitions emit orthogonal circular polarizations. In the V atom this prevents one upper level from driving the other through the vacuum field. I use the rotating-wave approximation and collect all light in a one-way, one-dimensional continuum; in free space this represents, up to a geometric factor, light collected in a narrow cone along the quantization axis. In other directions the two emitted polarizations are not orthogonal, and the polarization statements below would change.

Let channel $j$ lead from upper level $u$ to lower level $l$, with rate $\gamma_j$. Its interaction is

$$
\frac{H_j}{\hbar}=\sqrt{\frac{\gamma_j}{2\pi}}\int d\omega\,
\left[a_j^\dagger(\omega)|l\rangle\langle u|+\text{h.c.}\right].
$$

Starting from no photons, the state contains at most one:

$$
|\Psi(t)\rangle=\sum_s C_s(t)|s,0\rangle+
\sum_j\int d\omega\,\phi_j(\omega,t)|l_j,1_{j\omega}\rangle .
$$

### The emitted field

The Schrödinger equation gives

$$
\dot C_u=-i\omega_uC_u-i\sum_{j\,\text{from}\,u}
\sqrt{\frac{\gamma_j}{2\pi}}\int d\omega\,\phi_j,
$$

$$
\dot\phi_j=-i(\omega_l+\omega)\phi_j-i\sqrt{\frac{\gamma_j}{2\pi}}\,C_u .
$$

Since $\phi_j(\omega,0)=0$, the second equation integrates to

$$
\phi_j(\omega,t)=-i\sqrt{\frac{\gamma_j}{2\pi}}
\int_0^t ds\,e^{-i(\omega_l+\omega)(t-s)}C_u(s).
$$

Insert this in the first equation. The lines are narrow compared with the optical frequency, so the frequency integral may be extended over the whole axis, giving $2\pi\delta(t-s)$. The delta function sits at the end of the time integral and contributes one half. Each channel therefore adds

$$
(-i)^2\frac{\gamma_j}{2\pi}\,(2\pi)\,\frac12\,C_u=-\frac{\gamma_j}{2}C_u .
$$

The channel rates from each upper level sum to $\Gamma$, hence

$$
C_u(t)=\sqrt{p_u}\,e^{-i\omega_ut-\Gamma t/2}.
$$

The zero-photon lower amplitudes evolve freely, $C_l(t)=\sqrt{p_l}\,e^{-i\omega_lt}$.

At distance $x$ from the atom, define the field operator so that $E^-E^+$ is photon flux:

$$
E_j^+=\frac1{\sqrt{2\pi}}\int d\omega\,e^{i\omega x/c_0}a_j(\omega),
$$

where $c_0$ is the speed of light. Let $t$ now be retarded time, so the detector clock reads $t_d=t+x/c_0$. Applying $E_j^+$ to the one-photon part produces $\delta(t_d-s-x/c_0)$, which selects $s=t$:

$$
E_j^+|\Psi(t_d)\rangle=-i\sqrt{\gamma_j}\,
e^{-i\omega_l x/c_0}\,C_u(t)\,|l,0\rangle. \tag{1}
$$

The phase $e^{-i\omega_lx/c_0}$ is the atom's evolution in its lower state while the light travels. Equation (1) also answers your question about the detector: removing the photon leaves a vector that still includes the atom.

A linear analyser passes each circular component with amplitude $1/\sqrt2$, so $E^+=(E_1^++E_2^+)/\sqrt2$. The detected flux is

$$
F=\langle\Psi|E^-E^+|\Psi\rangle=\|E^+|\Psi\rangle\|^2 .
$$

### V atom: two paths to one final state

Both channels leave the atom in $c$:

$$
E^+|\Psi\rangle=-i\sqrt{\frac{\Gamma}{2}}\,e^{-i\omega_cx/c_0}
[C_a(t)+C_b(t)]|c,0\rangle .
$$

The amplitudes add before the square is taken. The cross term is

$$
2\operatorname{Re}(C_a^*C_b)=2\sqrt{p_ap_b}\,e^{-\Gamma t}\cos\Delta t,
$$

and therefore

$$
F_V=\frac{\Gamma}{2}e^{-\Gamma t}
\left[p_a+p_b+2\sqrt{p_ap_b}\cos\Delta t\right]. \tag{2}
$$

Even here, coherent preparation is not sufficient for a visible beat.

**Phase.** If the initial amplitude of $b$ has phase $\varphi$ relative to $a$, the cosine becomes $\cos(\Delta t+\varphi)$. For an incoherent mixture, with $\varphi$ uniformly random, its average is zero.

**Polarization.** The orthogonal linear analyser uses $(E_1^+-E_2^+)/\sqrt2$ and reverses the sign of the cross term. Adding both outputs gives $\Gamma e^{-\Gamma t}(p_a+p_b)$, with no beat.

**Time resolution.** Averaging $\cos\Delta t$ over a window of length $\tau$, short compared with $1/\Gamma$, multiplies its amplitude by $\sin(\Delta\tau/2)/(\Delta\tau/2)$. The beat is almost undiminished if the window is short compared with the beat period, and it nearly vanishes if the window equals one period. Decay within the window then leaves about $\Gamma/\Delta$ of the original visibility, or 8% for the atom in the numerical case below.

### Λ atom: two frequencies without a beat

Now the channels leave different atomic states:

$$
E^+|\Psi\rangle=\frac{-iC_a(t)}{\sqrt2}
\left[\sqrt{\gamma_b}\,e^{-i\omega_bx/c_0}|b,0\rangle
+\sqrt{\gamma_c}\,e^{-i\omega_cx/c_0}|c,0\rangle\right]. \tag{3}
$$

The cross terms in the squared norm contain $\langle b|c\rangle=0$. What remains is

$$
F_\Lambda=\frac{|C_a|^2}{2}(\gamma_b+\gamma_c)
=\frac{\Gamma}{2}p_ae^{-\Gamma t}. \tag{4}
$$

Initial coherence with $b$ or $c$ makes no difference, because those amplitudes accompany the vacuum field and $E^+$ annihilates them.

The light nevertheless has two spectral lines, which are well separated when $\Delta\gg\Gamma$. Letting $t\to\infty$ in the solution for $\phi_j$ gives

$$
|\phi_j(\omega,\infty)|^2=
\frac{p_a\gamma_j}{2\pi}\,
\frac{1}{(\omega-\omega_a+\omega_l)^2+\Gamma^2/4}.
$$

The spectrum is the sum of two such Lorentzians, centred at $\omega_a-\omega_b$ and $\omega_a-\omega_c$. Two lines in a spectrum do not by themselves establish interference in time. Quite generally, if two emission paths have amplitudes $A_1,A_2$ and leave normalized states $|f_1\rangle,|f_2\rangle$, their interference term is

$$
2\operatorname{Re}\left(A_1^*A_2\langle f_1|f_2\rangle\right).
$$

The overlap is one for the V atom and zero for the Λ atom.

### What the radiating dipole calculates

The mean field is $\langle\Psi|E^+|\Psi\rangle$. For the Λ atom, take the overlap of equation (3) with the zero-photon part of $|\Psi(t_d)\rangle$. The factor $C_l^*(t_d)=\sqrt{p_l}\,e^{i\omega_l(t+x/c_0)}$ cancels the travel phase, leaving

$$
\langle E^+\rangle_\Lambda=-i\sqrt{\frac{p_a}{2}}\,
e^{-i\omega_at-\Gamma t/2}
\left[\sqrt{\gamma_bp_b}\,e^{i\omega_bt}
+\sqrt{\gamma_cp_c}\,e^{i\omega_ct}\right].
$$

These are two ordinary complex numbers, so their square does have a cross term:

$$
|\langle E^+\rangle_\Lambda|^2=\frac{\Gamma}{2}p_ae^{-\Gamma t}
\left[\beta_bp_b+\beta_cp_c+
2\sqrt{\beta_b\beta_cp_bp_c}\cos\Delta t\right]. \tag{5}
$$

This is your predicted beat. It belongs to the mean field, which can be measured by interference with a phase-stable reference over many repetitions. It is not the direct photon flux of one atom. The incorrect step is

$$
\langle E^-E^+\rangle\longrightarrow\langle E^-\rangle\langle E^+\rangle .
$$

Equation (5) uses quantum damping. A self-consistent semiclassical theory may have another damping law, but over times short compared with the damping its dipole has the same two frequencies, so the disagreement about the beat remains.

For the V atom, the same overlap supplies a factor $C_c^*$, giving $|\langle E^+\rangle_V|^2=p_cF_V$. If $p_c=0$, the mean field vanishes although the atom emits and its flux beats. So the mean-dipole picture does not correctly explain V beats either: it predicts no light for a V atom prepared purely in its upper levels.

### A numerical case

Take a model atom with lifetime $100\ \text{ns}$ and splitting $20\ \text{MHz}$. Then $\Gamma=1.0\times10^7\ \text{s}^{-1}$, the beat period is $50\ \text{ns}$, and

$$
\frac{\Delta}{\Gamma}=\frac{2\pi(20\times10^6)}{1.0\times10^7}=12.57 .
$$

Let $(p_a,p_b,p_c)=(0.5,0.3,0.2)$ and $(\beta_b,\beta_c)=(0.6,0.4)$. At $50\ \text{ns}$ the cosine is $+1$, and equation (2) gives

$$
F_V=\tfrac12(10^7\ \text{s}^{-1})e^{-0.5}
\left[0.8+2\sqrt{0.15}\right]
=4.78\times10^6\ \text{s}^{-1}.
$$

At $75\ \text{ns}$ the cosine is $-1$. The bracket becomes $0.8-2\sqrt{0.15}$, and the flux falls to $0.060\times10^6\ \text{s}^{-1}$. At $100\ \text{ns}$ it has risen again to $2.90\times10^6\ \text{s}^{-1}$. After the common exponential is divided out, the visibility, meaning beat amplitude over constant part, is $2\sqrt{0.15}/0.8=0.968$.

At the same three times the Λ flux is $1.52$, $1.18$ and $0.92$ in units of $10^6\ \text{s}^{-1}$: a plain exponential. Its squared mean field is $0.758$, $0.024$ and $0.460$ in those units, with visibility

$$
\frac{2\sqrt{(0.6)(0.4)(0.3)(0.2)}}{(0.6)(0.3)+(0.4)(0.2)}
=\frac{0.24}{0.26}=0.923 .
$$

At $75\ \text{ns}$ the squared mean field is thus about 2% of the flux. Nearly all the light at that moment is absent from the mean-dipole calculation.

Equations (2), (4) and (5) were tested against diagonalization of the atom together with 600 field modes per transition; the numerical output follows this answer. At $50\ \text{ns}$ the numerical fluxes lie about 0.4% above the formulas, relative to the formula values. The finite band explains this. Take a band from $-B$ to $B$ about resonance, measure frequencies from resonance, and let $\tilde C_u(z)=\int_0^\infty dt\,e^{izt}C_u(t)$ with $\operatorname{Im}z>0$. The transformed photon equation gives $\tilde\phi_j=\sqrt{\gamma_j/2\pi}\,\tilde C_u/(z-\omega)$, and inserting this in the transformed equation for $C_u$ gives $\tilde C_u=iC_u(0)/[z-\Sigma(z)]$. For $\operatorname{Im}z>0$ and $|z|\ll B$ the integral in $\Sigma$ is $\ln(z+B)-\ln(z-B)\simeq-i\pi+2z/B$, so

$$
\Sigma(z)=\frac{\Gamma}{2\pi}\int_{-B}^{B}\frac{d\omega}{z-\omega}
\simeq-\frac{i\Gamma}{2}+\epsilon z,\qquad
\epsilon=\frac{\Gamma}{\pi B}.
$$

The decay comes from the pole $z=\Sigma(z)$ of this expression continued from the upper half-plane to $\operatorname{Im}z<0$, with $C_u\propto e^{-izt}$. Since $z-\Sigma=(1-\epsilon)z+i\Gamma/2$, the pole is at $z=-i\Gamma/[2(1-\epsilon)]$, which raises the decay rate to about $\Gamma(1+\epsilon)$, and its residue $1/(1-\epsilon)$ raises the amplitude by about $1+\epsilon$. The flux changes by the factor $1+2\epsilon-\epsilon\Gamma t$ to first order. With $B=120\Gamma$, this is an excess of 0.4% at $50\ \text{ns}$ and 0.2% at $125\ \text{ns}$, as found.

### Recovering the Λ beat by measuring the atom

The missing interference can be recovered by sorting the photon records according to a suitable atomic measurement. After the photon has been detected, wait until a fixed time $T$ and measure the atom in

$$
|\pm\rangle=\frac{|b\rangle\pm|c\rangle}{\sqrt2}.
$$

Between emission at $t$ and measurement at $T$, state $l$ acquires the phase $e^{-i\omega_l(T-t)}$. Projecting equation (3) gives the amplitude

$$
\frac{-iC_a(t)}{2}\left[\sqrt{\gamma_b}\,e^{-i\omega_b(T-t)}
\pm\sqrt{\gamma_c}\,e^{-i\omega_c(T-t)}\right].
$$

Its square is the rate for detecting the photon and finding the stated atomic result:

$$
J_\pm=\frac{\Gamma}{4}p_ae^{-\Gamma t}
\left[1\pm2\sqrt{\beta_b\beta_c}\cos\Delta(T-t)\right]. \tag{6}
$$

In the example both sorted records have visibility $2\sqrt{0.24}=0.980$. They beat in antiphase, and $J_++J_-=F_\Lambda$, so the unsorted record stays smooth. Measuring in the basis $b,c$ instead gives two records proportional to $\gamma_b$ and $\gamma_c$, neither of which beats. Merely ignoring the atom does not restore interference: the final state still distinguishes the paths, whether or not anyone reads it.

### Where the dipole argument works: many atoms

Consider $N$ identical Λ atoms in a product state, radiating in phase towards the detector. Let

$$
L_i=\sum_{l=b,c}\sqrt{\frac{\gamma_l}{2}}\,|l\rangle_i\langle a|_i
$$

be the emission operator of atom $i$. Before appreciable damping, the flux is

$$
F_N=\left\langle\sum_iL_i^\dagger\sum_jL_j\right\rangle
=\sum_i\langle L_i^\dagger L_i\rangle+
\sum_{i\ne j}\langle L_i^\dagger\rangle\langle L_j\rangle .
$$

The second term factorizes because different atoms are uncorrelated. There are $N$ single-atom terms and $N(N-1)$ ordered pairs, hence

$$
F_N=NF_1+N(N-1)|\langle E^+\rangle_1|^2. \tag{7}
$$

The pair term contains the beat in equation (5). Physically, a photon may come from atom $i$ or atom $j$, and initial lower-state amplitudes allow the resulting many-atom states to overlap. If every atom starts purely in $a$, then $\langle L_i\rangle=0$ and this early-time beat is absent.

Dividing (7) by the common factor $N\Gamma p_a/2$ gives the visibility

$$
\mathcal V_N=\frac{0.24(N-1)}{1+0.26(N-1)}
$$

for the populations and branching above. It is 0 for one atom, $0.190$ for two and $0.404$ for four. As $N$ grows, the formula tends to $0.24/0.26$, the mean-field value.

These are visibilities of the undamped law, not predictions for the 100 ns atom over a full beat period. Equation (7) allows an emission rate per atom of order $N\Gamma$, so neglecting damping over a period requires $\Delta\gg N\Gamma$, which $\Delta/\Gamma=12.57$ does not satisfy well even for a few atoms. Equation (7) also assumes in-phase emission. If atom $i$ contributes an additional phase $\theta_i$, common to both lines, the factor $N(N-1)$ becomes $|\sum_i e^{i\theta_i}|^2-N$, whose average is zero for independent, uniformly random phases. A fixed set of phases can still give a beat: for two atoms in antiphase the factor is $-2$, so the beat is reversed in sign and its visibility is $0.24/(1-0.26)=0.324$.

Your dipole argument therefore describes the mean field, and it describes the pair contribution to the intensity of a phased sample. For the direct flux from one atom, add the paths that lead to the same final state, and add probabilities for orthogonal final states.

## Numbers as computed

```
Upper-level lifetime: 100.0 ns
Total decay rate Gamma: 1.000e+07 1/s
Level splitting: 20.0 MHz
Beat period: 50.0 ns
Angular splitting / Gamma: 12.566
Initial populations a, b, c: 0.5, 0.3, 0.2
Lambda branching to b, c: 0.6, 0.4
Field modes per transition: 600
Mode bandwidth / Gamma: 240
Formula values, all in 10^6 photons/s, at retarded time:
t (ns) | V flux | Lambda flux | Lambda squared mean field
50 | 4.7752 | 1.5163 | 0.7582
75 | 0.0600 | 1.1809 | 0.0236
100 | 2.8963 | 0.9197 | 0.4598
125 | 0.0364 | 0.7163 | 0.0143
Same quantities from diagonalization, in 10^6 photons/s:
50 | 4.7938 | 1.5222 | 0.7611
75 | 0.0602 | 1.1848 | 0.0237
100 | 2.9038 | 0.9221 | 0.4610
125 | 0.0365 | 0.7177 | 0.0144
Beat visibilities (dimensionless), from diagonalization:
V flux: 0.968 (formula 0.968)
Lambda flux: 0.000
V squared mean field: 0.968
Lambda squared mean field: 0.923 (formula 0.923)
V flux, incoherent upper states: 0.000
V flux, both polarizations summed: 0.000
V flux, no lower-state amplitude: 0.968
Atom measurement time T: 600 ns
Lambda flux with atom found in (b+c)/sqrt2: 0.980
Lambda flux with atom found in (b-c)/sqrt2: 0.980
Conditioned visibility formula: 0.980
Sum of the two conditioned fluxes: 0.000
In-phase Lambda atoms, undamped, direct product-state result:
N = 1: beat visibility 0.000
N = 2: beat visibility 0.190
N = 4: beat visibility 0.404
```
